# Quadratic normal strain in a coherent cubic (001) film: a numerical check

```python
"""Quadratic normal strain of a coherent cubic (001) film with a free surface.

Result under test:
    eps_n = -k*eps + B*eps**2 + O(eps**3),   k = 2*C12/C11,
    B = -(C111*k**2/2 + C112*(1-2*k) + C123)/C11 - k*(1+k)/2.
eps and eps_n are relative length changes in the plane and along the normal,
measured from the relaxed film crystal. C11, C12 and C111, C112, C123 are
second and third derivatives of the energy per reference volume with respect
to Lagrangian strain. Moduli are in eV/angstrom^3, lengths in angstrom.
"""
from collections import Counter
from itertools import permutations, product
from math import factorial, pi, sqrt

import mpmath as mp
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, root

mp.mp.dps = 60
STEP = mp.mpf("1e-12")


def film_coefficients(c11, c12, c111, c112, c123):
    """Return k, the Lagrangian coefficient b, and B."""
    k = 2 * c12 / c11
    b = -(c111 * k**2 / 2 + c112 * (1 - 2 * k) + c123) / c11
    return k, b, b - k * (1 + k) / 2


def partial(function, axes, point):
    """Repeated central difference along the listed axes."""
    if not axes:
        return function(*point)
    up, down = list(point), list(point)
    up[axes[0]] += STEP
    down[axes[0]] -= STEP
    return (partial(function, axes[1:], up)
            - partial(function, axes[1:], down)) / (2 * STEP)


def lagrangian(stretch):
    return (stretch**2 - 1) / 2


def normal_strain(energy, eps):
    """Minimize the energy over the normal stretch at fixed in-plane strain."""
    plane = lagrangian(1 + mp.mpf(eps))

    def force(normal_stretch):
        return partial(lambda s: energy(plane, plane, lagrangian(s)),
                       (0,), (normal_stretch,))

    start = (mp.mpf("0.999"), mp.mpf("1.001"))
    return mp.findroot(force, start, solver="secant",
                       tol=mp.mpf("1e-40")) - 1


def direct_coefficients(energy):
    """Return k (minus the linear coefficient) and B from energy minimization."""
    h = mp.mpf("1e-6")
    plus, minus = normal_strain(energy, h), normal_strain(energy, -h)
    return -(plus - minus) / (2 * h), (plus + minus) / (2 * h**2)


# Test A: random energies with zinc-blende point symmetry, all shears allowed.
group = []
for order in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(order)])
assert len(group) == 24
rng = np.random.default_rng(7)
largest_shear = 0.0
largest_random_error = 0.0
for case in range(5):
    seeds = rng.normal(size=(8, 3, 3))
    seeds = (seeds + seeds.transpose(0, 2, 1)) / 2
    seed_weights = rng.uniform(-3, 3, size=8)
    forms = np.array([g @ s @ g.T for s in seeds for g in group])
    w2 = np.full(len(forms), 1 / 24)
    w3 = np.repeat(seed_weights, 24) / 24

    def cauchy_traction(column, eps):
        F = np.diag([1 + eps, 1 + eps, 0.0])
        F[:, 2] = column
        E = (F.T @ F - np.eye(3)) / 2
        projection = np.einsum("mij,ij->m", forms, E)
        S = np.einsum("m,mij->ij",
                      w2 * projection + w3 * projection**2 / 2, forms)
        return (F @ S @ F.T / np.linalg.det(F))[:, 2]

    def relaxed_column(eps):
        solution = root(cauchy_traction, [1e-3, -1e-3, 1.0],
                        args=(eps,), tol=1e-13)
        assert np.max(np.abs(solution.fun)) < 1e-10
        return solution.x

    x, y, z = forms[:, 0, 0], forms[:, 1, 1], forms[:, 2, 2]
    predicted = film_coefficients(w2 @ x**2, w2 @ (x * y), w3 @ x**3,
                                  w3 @ (x**2 * y), w3 @ (x * y * z))
    h = 5e-4
    plus, minus = relaxed_column(h), relaxed_column(-h)
    shear = max(np.max(np.abs(plus[:2])), np.max(np.abs(minus[:2])))
    largest_shear = max(largest_shear, shear)
    slope = -(plus[2] - minus[2]) / (2 * h)
    curvature = (plus[2] + minus[2] - 2) / (2 * h**2)
    error = abs(curvature - predicted[2]) / (1 + abs(predicted[2]))
    largest_random_error = max(largest_random_error, error)
    assert abs(slope - predicted[0]) < 1e-3
    # The finite-difference truncation error is of order h squared.
    assert error < 2e-3
assert largest_shear < 1e-9

# Test B: fcc crystals with pair repulsion and many-body attraction.
# The neighbour list is fixed, so the energy is smooth in the strain.
neighbours = Counter()
for site in product(range(-2, 3), repeat=3):
    if sum(site) % 2 == 0 and 0 < sum(i * i for i in site) <= 8:
        neighbours[tuple(i * i for i in site)] += 1


def lattice_energy(p, q, a):
    def energy(e1, e2, e3):
        repulsion, density = mp.mpf(0), mp.mpf(0)
        for squares, count in neighbours.items():
            length2 = sum(s * (1 + 2 * e)
                          for s, e in zip(squares, (e1, e2, e3)))
            r = a * mp.sqrt(length2) / 2
            repulsion += count * mp.exp(-p * (r - 1))
            density += count * mp.exp(-2 * q * (r - 1))
        return mp.mpf("0.1") * repulsion - mp.mpf("1.3") * mp.sqrt(density)
    return energy


zero = (mp.mpf(0),) * 3
lattice_results = []
for p, q in ((11, 2.5), (9, 3)):
    a_eq = mp.findroot(
        lambda a: partial(lattice_energy(p, q, a), (0,), zero),
        (mp.mpf("1.37"), mp.mpf("1.40")), solver="secant",
        tol=mp.mpf("1e-40"))
    energy = lattice_energy(p, q, a_eq)
    moduli = [partial(energy, axes, zero) for axes in
              ((0, 0), (0, 1), (0, 0, 0), (0, 0, 1), (0, 1, 2))]
    assert moduli[0] > 0
    k_law, _, B_law = film_coefficients(*moduli)
    k_direct, B_direct = direct_coefficients(energy)
    assert abs(k_direct - k_law) < 1e-8
    assert abs(B_direct - B_law) < 1e-7
    remainder = [normal_strain(energy, s) + k_law * s - B_law * s**2
                 for s in (mp.mpf("2e-4"), mp.mpf("1e-4"))]
    ratio = remainder[0] / remainder[1]
    assert abs(ratio - 8) < 0.1
    lattice_results.append((p, q, k_law, B_law, B_direct, ratio))

# Worked example. Keys count how often each normal direction occurs.
example = {(2,): 0.90, (1, 1): 0.35,
           (3,): -4.8, (2, 1): -2.7, (1, 1, 1): -0.3}
rough_fourth = {(4,): 13.0, (3, 1): 4.0, (2, 2): 5.0, (2, 1, 1): 0.0}


def polynomial_energy(table):
    """Energy as the full index sum over normal strains."""
    terms = []
    for rank in (2, 3, 4):
        for indices in product(range(3), repeat=rank):
            key = tuple(sorted(Counter(indices).values(), reverse=True))
            if key in table:
                terms.append((mp.mpf(table[key]) / factorial(rank), indices))

    def energy(*strain):
        total = mp.mpf(0)
        for coefficient, indices in terms:
            value = coefficient
            for index in indices:
                value *= strain[index]
            total += value
        return total
    return energy


C = list(example.values())
k, b, B = film_coefficients(*C)
film_energy = polynomial_energy(example)
k_num, B_num = direct_coefficients(film_energy)
assert abs(k_num - k) < 1e-8 and abs(B_num - B) < 1e-7

a_film, thickness, eps, c44 = 5.5, 50.0, -0.02, 0.45
linear, quadratic = -k * eps, B * eps**2
full = float(normal_strain(film_energy, eps))
full_tension = float(normal_strain(film_energy, -eps))
assert abs(full - linear - quadratic) < abs(full - linear)

plane_e, normal_e = lagrangian(1 + eps), lagrangian(1 + full)
stress = float(partial(film_energy, (0,),
                       (mp.mpf(plane_e), mp.mpf(plane_e),
                        mp.mpf(normal_e)))) / (1 + full)
to_gpa = constants.e / constants.angstrom**3 / 1e9

# Contributions and sensitivity of B.
parts = []
for position in (2, 3, 4):
    reduced = list(C)
    reduced[position] = 0.0
    parts.append(B - film_coefficients(*reduced)[2])
geometry = B - b
assert abs(sum(parts) + geometry - B) < 1e-12
B_error = 0.1 * sum(abs(part) for part in parts)

# Neglected fourth-order elasticity: together, then without cancellation.
fourth_shift = float(normal_strain(
    polynomial_energy({**example, **rough_fourth}), eps)) - full
fourth_bound = sum(abs(float(normal_strain(
    polynomial_energy({**example, key: value}), eps)) - full)
    for key, value in rough_fourth.items())

# Other neglected effects, with rough assumed inputs.
expansion_difference, temperature_change = 3e-6, 100.0
thermal_shift = k * expansion_difference * temperature_change
surface_displacement = 0.03
surface_shift = surface_displacement / thickness
mimic_fraction = abs(quadratic / linear)
burgers = a_film / sqrt(2)
burgers_plane = burgers / 2
mimic_spacing = burgers_plane / (mimic_fraction * abs(eps))


def line_energy(height):
    """Isotropic screw-dislocation energy per length outside its core."""
    return quad(lambda r: 0.5 * c44 * (burgers / (2 * pi * r))**2
                * 2 * pi * r, burgers / 4, height)[0]


threshold = brentq(lambda height: abs(stress) * burgers_plane * height
                   - line_energy(height), 10.0, 1000.0)
assert thickness < threshold

print(f"Random energies: largest shear column entry = {largest_shear:.1e}")
print(f"Random energies: largest scaled error of B = {largest_random_error:.1e}")
for p, q, kk, law, direct, ratio in lattice_results:
    print(f"Lattice model p={p}, q={q}: k = {float(kk):.5f}")
    print(f"  B from constants = {float(law):.6f}")
    print(f"  B from energy minimization = {float(direct):.6f}")
    print(f"  remainder ratio on halving strain = {float(ratio):.4f}")
for name, value in zip(("C11", "C12", "C111", "C112", "C123"), C):
    print(f"Input {name} = {value:.2f} eV/angstrom^3")
print(f"Input C44 (dislocation estimate) = {c44:.2f} eV/angstrom^3")
print(f"Input relaxed film lattice parameter = {a_film:.2f} angstrom")
print(f"Input film thickness = {thickness:.0f} angstrom")
print(f"Input in-plane strain = {eps:.3f}")
print(f"k = {k:.5f}")
print(f"Lagrangian coefficient b = {b:.5f}")
for name, value in zip(("C111", "C112", "C123"), parts):
    print(f"Contribution of {name} to B = {value:+.5f}")
print(f"Geometric contribution to B = {geometry:+.5f}")
print(f"B from formula = {B:.5f}")
print(f"B from direct solution = {float(B_num):.5f}")
print(f"Linear normal strain = {linear:.6f}")
print(f"Quadratic correction = {quadratic:.6f}")
print(f"Linear plus quadratic = {linear + quadratic:.6f}")
print(f"Full root of third-order model = {full:.6f}")
print(f"Full root at opposite in-plane strain = {full_tension:.6f}")
print(f"Normal lattice parameter, linear = {a_film * (1 + linear):.5f} angstrom")
c_normal = a_film * (1 + linear + quadratic)
print(f"Normal lattice parameter, quadratic = {c_normal:.5f} angstrom"
      f" = {c_normal / 10:.6f} nm")
print(f"In-plane film stress = {stress:.5f} eV/angstrom^3"
      f" = {stress * to_gpa:.3f} GPa")
print("Rough C1111, C1112, C1122, C1123 = "
      + ", ".join(f"{v:.0f}" for v in rough_fourth.values())
      + " eV/angstrom^3")
print(f"Fourth-order shift of normal strain = {fourth_shift:.2e}")
print(f"Fourth-order shift without cancellation = {fourth_bound:.2e}")
print(f"Change of B for 10% third-order errors, worst signs = {B_error:.4f}")
print(f"Assumed thermal expansion difference = {expansion_difference:.1e} 1/K")
print(f"Assumed temperature change = {temperature_change:.0f} K")
print(f"Thermal shift of normal strain, magnitude = {thermal_shift:.2e}")
print(f"Assumed surface displacement = {surface_displacement:.2f} angstrom")
print(f"Surface shift of mean normal strain = {surface_shift:.2e}")
print(f"Relative error of k or misfit matching correction = {mimic_fraction:.5f}")
print(f"Burgers length = {burgers:.3f} angstrom")
print(f"In-plane edge part of Burgers vector = {burgers_plane:.3f} angstrom")
print(f"Dislocation spacing matching correction = {mimic_spacing:.0f} angstrom")
print(f"Rough dislocation threshold thickness = {threshold:.1f} angstrom")
print("all assertions hold")
```

It prints:

```
Random energies: largest shear column entry = 6.7e-19
Random energies: largest scaled error of B = 1.5e-06
Lattice model p=11, q=2.5: k = 1.39787
  B from constants = -1.651844
  B from energy minimization = -1.651844
  remainder ratio on halving strain = 7.9991
Lattice model p=9, q=3: k = 1.58784
  B from constants = -0.840903
  B from energy minimization = -0.840903
  remainder ratio on halving strain = 7.9907
Input C11 = 0.90 eV/angstrom^3
Input C12 = 0.35 eV/angstrom^3
Input C111 = -4.80 eV/angstrom^3
Input C112 = -2.70 eV/angstrom^3
Input C123 = -0.30 eV/angstrom^3
Input C44 (dislocation estimate) = 0.45 eV/angstrom^3
Input relaxed film lattice parameter = 5.50 angstrom
Input film thickness = 50 angstrom
Input in-plane strain = -0.020
k = 0.77778
Lagrangian coefficient b = 0.27984
Contribution of C111 to B = +1.61317
Contribution of C112 to B = -1.66667
Contribution of C123 to B = +0.33333
Geometric contribution to B = -0.69136
B from formula = -0.41152
B from direct solution = -0.41152
Linear normal strain = 0.015556
Quadratic correction = -0.000165
Linear plus quadratic = 0.015391
Full root of third-order model = 0.015387
Full root at opposite in-plane strain = -0.015716
Normal lattice parameter, linear = 5.58556 angstrom
Normal lattice parameter, quadratic = 5.58465 angstrom = 0.558465 nm
In-plane film stress = -0.02093 eV/angstrom^3 = -3.354 GPa
Rough C1111, C1112, C1122, C1123 = 13, 4, 5, 0 eV/angstrom^3
Fourth-order shift of normal strain = -9.58e-06
Fourth-order shift without cancellation = 7.17e-05
Change of B for 10% third-order errors, worst signs = 0.3613
Assumed thermal expansion difference = 3.0e-06 1/K
Assumed temperature change = 100 K
Thermal shift of normal strain, magnitude = 2.33e-04
Assumed surface displacement = 0.03 angstrom
Surface shift of mean normal strain = 6.00e-04
Relative error of k or misfit matching correction = 0.01058
Burgers length = 3.889 angstrom
In-plane edge part of Burgers vector = 1.945 angstrom
Dislocation spacing matching correction = 9188 angstrom
Rough dislocation threshold thickness = 53.3 angstrom
all assertions hold
```
